# Appendix: Image shift of adsorbate levels and the criterion for ionic adsorption

## 1. Premises and conventions

An atom stands in vacuum at distance $z>0$ from the image plane of a metal. The derivation rests on four premises.

1. **Metal.** The metal is a perfect conductor with a flat, laterally unlimited face. Its effective electrostatic boundary is the image plane, at which the normal coordinate $s$ is zero, and vacuum fills $s>0$. The metal responds statically, and without the atom there is no electric field in the vacuum.
2. **Atom.** The atom is neutral, a cation of charge $+e$, or an anion of charge $-e$, with $e>0$. Each ion acts on the metal as a point charge. The free atom has ionisation energy $I$ and electron affinity $A$, with $I>A>0$, where $A$ is the energy released when an electron at rest is attached.
3. **Work function.** Taking an electron from the Fermi level to rest in the vacuum far from the face costs $\phi$. Electron energies are counted from this vacuum level, so the Fermi level is $\varepsilon_F=-\phi$.
4. **Short-range effects.** The energy of the neutral atom does not depend on $z$. Electronic coupling between the three charge states is left out. Short-range repulsion is represented by a hard wall at $z=z_a$, the closest approach of the atom in every charge state.

The energy zero for the whole system is the neutral atom together with the uncharged metal.

## 2. Energy of an ion in front of the metal

Let a charge $Q$ stand on the axis $\rho=0$ at $s=z$. In the vacuum the potential must satisfy Poisson's equation with this source, vanish on the conducting plane and vanish at infinity. The function

$$
V(\rho,s)=\frac{Q}{4\pi\varepsilon_0}\left[\frac{1}{\sqrt{\rho^2+(s-z)^2}}-\frac{1}{\sqrt{\rho^2+(s+z)^2}}\right],\qquad s\ge 0,
$$

does all three: the second term has its singularity at $s=-z$, outside the vacuum, and the two terms cancel at $s=0$. By the uniqueness theorem of electrostatics it is the solution.

The charge density on the plane follows from the normal field:

$$
\sigma(\rho)=-\varepsilon_0\left.\frac{\partial V}{\partial s}\right|_{s=0}=-\frac{Qz}{2\pi(\rho^2+z^2)^{3/2}} .
$$

Its integral over the plane is $-Q$. The force of this charge on $Q$, counted positive away from the metal, is

$$
F(z)=\int_0^\infty \frac{Q\,\sigma(\rho)}{4\pi\varepsilon_0}\,\frac{z}{(\rho^2+z^2)^{3/2}}\,2\pi\rho\,d\rho
=-\frac{Q^2z^2}{4\pi\varepsilon_0}\int_0^\infty\frac{\rho\,d\rho}{(\rho^2+z^2)^3}
=-\frac{Q^2}{16\pi\varepsilon_0z^2},
$$

because the last integral equals $1/(4z^4)$. This is the Coulomb force of a charge $-Q$ at distance $2z$.

The energy of the ion relative to infinite distance is the work done against this force:

$$
E_{\rm im}(z)=-\int_\infty^z F(z')\,dz'=-\frac{Q^2}{16\pi\varepsilon_0 z}.
$$

It is half the Coulomb energy of two fixed charges $Q$ and $-Q$ at distance $2z$, since the induced charge follows the ion during the approach. For $Q=+e$ and $Q=-e$ alike,

$$
E_{\rm im}(z)=-W(z),\qquad W(z)=\frac{e^2}{16\pi\varepsilon_0 z}. \tag{1}
$$

## 3. Shift of the two atomic levels

**Ionisation level.** Carry the neutral atom from $z$ to infinity, which costs nothing by premise 4. Remove an electron there at cost $I$ and leave it at rest far from the atom and the metal. Then bring the cation back to $z$, which changes the energy by $-W$. The ionisation energy at distance $z$ is therefore $I-W(z)$, and the ionisation level is

$$
\varepsilon_I(z)=-I+W(z). \tag{2}
$$

**Affinity level.** Carry the neutral atom to infinity, attach an electron from rest, which releases $A$, and bring the anion back to $z$, which releases $W$. The affinity at distance $z$ is $A+W(z)$, and the affinity level is

$$
\varepsilon_A(z)=-A-W(z). \tag{3}
$$

The ionisation level rises and the affinity level falls, each by $W$. The opposite signs can be traced to the separate charges. An electron in the neutral atom has the energy $-W$ with its own image. It also has the energy $+e^2/(4\pi\varepsilon_0\cdot 2z)=+2W$ with the image of the remaining core of charge $+e$. The sum is $+W$, in agreement with (2). An electron added to the neutral atom meets no net core image, so $-W$ remains, in agreement with (3).

The distance between the levels is the effective repulsion energy

$$
U_{\rm eff}(z)=\varepsilon_A-\varepsilon_I=I-A-2W(z). \tag{4}
$$

## 4. Energies of the ionic states

In adsorption the electron is exchanged with the metal at its Fermi level.

For the cation, the electron removed in Section 3 is at rest in the vacuum. It enters the metal laterally far from the ion, where the field of the ion vanishes, and releases $\phi$. Its charge spreads over the unlimited face and produces no field at the ion. The energy relative to the neutral atom is

$$
\Delta_+(z)=I-\phi-W(z)=\varepsilon_F-\varepsilon_I(z). \tag{5}
$$

For the anion, the electron is first taken out of the metal at cost $\phi$, again laterally far from the atom, and then attached with release of $A+W$. Hence

$$
\Delta_-(z)=\phi-A-W(z)=\varepsilon_A(z)-\varepsilon_F. \tag{6}
$$

Adding (5) and (6) eliminates the work function and gives $\Delta_++\Delta_-=U_{\rm eff}$. Subtracting them eliminates the image energy:

$$
\Delta_+-\Delta_-=I+A-2\phi. \tag{7}
$$

The anion is thus the lower of the two ions at every $z$ if $\phi<(I+A)/2$, and the cation is the lower one if $\phi>(I+A)/2$.

## 5. Crossing distance and criterion

The neutral atom is the lowest state when $\Delta_+$ and $\Delta_-$ are both positive, which by (5) and (6) means

$$
A+W(z)<\phi<I-W(z).
$$

This window of work functions has the width $U_{\rm eff}(z)$ and narrows as the atom approaches.

Let $A<\phi<I$, so that the neutral atom is the lowest state at infinite distance. Since $W$ falls monotonically with $z$, each of $\Delta_-$ and $\Delta_+$ has one zero:

$$
z_-=\frac{e^2}{16\pi\varepsilon_0(\phi-A)},\qquad
z_+=\frac{e^2}{16\pi\varepsilon_0(I-\phi)}. \tag{8}
$$

If $\phi<(I+A)/2$, then $\phi-A<I-\phi$ and $z_->z_+$. The approaching atom meets the anionic crossing first, and by (7) the anion stays below the cation at all smaller distances. At this crossing $\Delta_-=0$, so (7) gives

$$
U_{\rm eff}(z_-)=\Delta_+(z_-)=I+A-2\phi>0. \tag{9}
$$

The crossing therefore occurs while the effective repulsion is still positive.

The criterion for anionic adsorption at the wall, for $A<\phi<(I+A)/2$, is

$$
\boxed{\,z_a<z_-\quad\Longleftrightarrow\quad A+\frac{e^2}{16\pi\varepsilon_0z_a}>\phi\,} \tag{10}
$$

For $(I+A)/2<\phi<I$ the same argument gives cationic adsorption when $z_a<z_+$, that is, when $I-W(z_a)<\phi$.

When (10) holds, $\Delta_-$ increases with $z$, so the energy minimum lies at the wall. The binding energy relative to the distant neutral atom is

$$
E_b=-\Delta_-(z_a)=A+W(z_a)-\phi=\frac{e^2}{16\pi\varepsilon_0}\left(\frac1{z_a}-\frac1{z_-}\right). \tag{11}
$$

The last form is the work done by the image force on the anion between $z_-$ and $z_a$. Differentiating (8) gives the response of the crossing to the work function,

$$
\frac{\partial z_-}{\partial\phi}=-\frac{z_-}{\phi-A}, \tag{12}
$$

so a higher work function moves the crossing towards the metal.

## 6. Illustration: a model of F on Ag(111)

Consider a model of a fluorine atom above the (111) face of a silver contact film. All four parameters are assumed: $\phi=$ 4.7 eV, $I=$ 17.4 eV, $A=$ 3.4 eV and $z_a=$ 2.0 Å. The results below belong to this model.

The mean of $I$ and $A$ is 10.4 eV. It exceeds $\phi$, and $\phi$ exceeds $A$, so the anionic case of Section 5 applies. With $e^2/(16\pi\varepsilon_0)=$ 3.600 eV Å and $\phi-A=$ 1.30 eV, equation (8) gives the crossing distance

$z_-=$ 2.77 Å.

The cationic zero lies closer to the image plane, at $z_+=$ 0.283 Å, inside the wall. The energies at three distances follow from (1) and (4) to (6):

| $z$ (Å) | $W$ (eV) | $\Delta_-$ (eV) | $\Delta_+$ (eV) | $U_{\rm eff}$ (eV) |
|---|---|---|---|---|
| 10 | 0.36 | 0.94 | 12.34 | 13.28 |
| 2.77 | 1.30 | 0 | 11.40 | 11.40 |
| 2.0 | 1.80 | -0.50 | 10.90 | 10.40 |

At the wall $\Delta_-$ is negative and $\Delta_+$ is positive, so the model atom adsorbs as an anion, with binding energy $E_b=$ 0.50 eV from (11). By (12), the crossing moves towards the metal at a rate of 2.13 Å per eV of added work function.